# Why electron capture can slow oxygen-vacancy diffusion in a gate oxide: verification in Python

```python
"""
Result under test: a vacancy that exchanges electrons with a reservoir while
hopping has D_eff = p2*D2 + p0*D0, with p2 = 1/(1 + exp(2*delta/kT)).
2 = doubly charged (empty) vacancy, 0 = neutral vacancy (two electrons),
delta = Fermi level minus the (2+/0) transition level, in eV.
c = capture rate (2 -> 0), e = emission rate (0 -> 2), K = c + e.
Lengths are in nm, energies in eV, times in s, unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm, eigvalsh

KB = const.k / const.e                      # eV/K
NM2_TO_CM2 = 1e-14

# Rough typical values for an HfO2 gate film
T = 400.0
E2, E0 = 0.7, 2.4                           # migration barriers
HOP, NU = 0.26, 1e13                        # hop length, attempt frequency
FILM = 2.0                                  # film thickness
DELTA = 0.2                                 # Fermi offset studied in detail
kT = KB * T


def hop_diffusivity(barrier, temp=T):
    return HOP**2 * NU * np.exp(-barrier / (KB * temp))


def charged_fraction(delta, temp=T):
    return 1 / (1 + np.exp(2 * delta / (KB * temp)))


def neutral_fraction(delta, temp=T):
    return 1 / (1 + np.exp(-2 * delta / (KB * temp)))


def d_eff(delta, temp=T):
    return (charged_fraction(delta, temp) * hop_diffusivity(E2, temp)
            + neutral_fraction(delta, temp) * hop_diffusivity(E0, temp))


# --- Populations from one-electron exchange with an electrode ---------------
def electrode_generator(delta, u):
    """Columns: 2+, 1+, 0. Levels measured from the (2+/0) level."""
    def fermi(level):
        return 1 / (1 + np.exp((level - delta) / kT))
    f_first, f_second = fermi(-u / 2), fermi(u / 2)
    g = np.zeros((3, 3))
    g[1, 0] = 2 * f_first                   # two spin channels for capture
    g[0, 1] = 1 - f_first
    g[2, 1] = f_second
    g[1, 2] = 2 * (1 - f_second)            # either electron can leave
    return g - np.diag(g.sum(axis=0))


def stationary(generator):
    a = np.vstack([generator, np.ones(3)])
    return np.linalg.lstsq(a, np.array([0, 0, 0, 1.0]), rcond=None)[0]


for delta in (-0.03, 0.0, 0.03):
    pop = stationary(electrode_generator(delta, -0.8))
    assert abs(pop[0] - charged_fraction(delta)) < 1e-4   # 1+ is rare here
    assert abs(pop[2] - neutral_fraction(delta)) < 1e-4
pop = stationary(electrode_generator(0.05, -0.1))
weights = np.array([1, 2 * np.exp((0.05 - 0.05) / kT), np.exp(0.1 / kT)])
assert np.allclose(pop, weights / weights.sum(), rtol=1e-8)

# Three charge states: slow decay rate of a long wave gives sum(p*D)
d_three, k_long = np.array([1.0, 0.2, 0.01]), 1e-3
decay = np.linalg.eigvals(np.diag(d_three * k_long**2)
                          - electrode_generator(0.05, -0.1)).real.min()
assert np.isclose(decay / k_long**2, pop @ d_three, rtol=1e-4)

# --- Mean-square displacement from an explicit lattice master equation ------
n_site, rate2, rate0, cap, emi = 81, 1.0, 0.05, 0.7, 0.3
hop_matrix = np.diag(np.ones(n_site - 1), 1) + np.diag(np.ones(n_site - 1), -1)
hop_matrix -= np.diag(hop_matrix.sum(axis=0))
eye = np.eye(n_site)
master = np.block([[rate2 * hop_matrix - cap * eye, emi * eye],
                   [cap * eye, rate0 * hop_matrix - emi * eye]])
site = np.arange(n_site) - n_site // 2
K_test = cap + emi
p_test = emi / K_test
D_test = p_test * rate2 + (1 - p_test) * rate0
for start2 in (1.0, p_test, 0.0):
    initial = np.zeros(2 * n_site)
    initial[n_site // 2] = start2
    initial[n_site + n_site // 2] = 1 - start2
    for time in (0.5, 6.0):
        final = expm(master * time) @ initial
        msd = np.sum(site**2 * (final[:n_site] + final[n_site:]))
        predicted = 2 * D_test * time + (2 * (rate2 - rate0)
                    * (start2 - p_test) * (1 - np.exp(-K_test * time)) / K_test)
        assert np.isclose(msd, predicted, rtol=1e-8)


# --- Slow mode: leading correction to a single diffusion equation -----------
def slow_mode_error(k):
    m = np.array([[rate2 * k**2 + cap, -emi], [-cap, rate0 * k**2 + emi]])
    series = D_test * k**2 - (p_test * (1 - p_test)
                              * (rate2 - rate0)**2 * k**4 / K_test)
    return np.linalg.eigvals(m).real.min() - series


# The remainder must scale as the sixth power of k
assert 55 < slow_mode_error(0.1) / slow_mode_error(0.05) < 73

# --- Slowing, apparent activation energy, and saddle-level picture ----------
D2, D0 = hop_diffusivity(E2), hop_diffusivity(E0)
scan = np.array([d_eff(x) for x in np.linspace(-0.3, 1.0, 60)])
assert np.all(np.diff(scan) < 0) and scan.max() < D2 and scan.min() > D0


def activation_formula(delta):
    p2 = charged_fraction(delta)
    w2 = p2 * D2 / d_eff(delta)
    return w2 * E2 + (1 - w2) * E0 + 2 * delta * (w2 - p2)


def activation_numeric(delta):
    beta, step = 1 / kT, 1e-3
    hi = np.log(d_eff(delta, 1 / (KB * (beta + step))))
    lo = np.log(d_eff(delta, 1 / (KB * (beta - step))))
    return -(hi - lo) / (2 * step)


saddle_rise = (E0 - E2) / 2                 # rise of two-electron level
for delta in (0.02, DELTA, 0.84):
    step = 1e-5
    slope = (d_eff(delta + step) - d_eff(delta - step)) / (2 * step)
    formula = (-2 / kT * charged_fraction(delta) * neutral_fraction(delta)
               * (D2 - D0))
    assert np.isclose(slope, formula, rtol=1e-5)
    assert np.isclose(activation_numeric(delta), activation_formula(delta),
                      rtol=1e-5)
    # Grand-canonical sums over charge at the saddle and at the site
    saddle_sum = sum(np.exp(-(E2 + n * (saddle_rise - delta)) / kT)
                     for n in (0, 2))
    site_sum = sum(np.exp(n * delta / kT) for n in (0, 2))
    assert np.isclose(HOP**2 * NU * saddle_sum / site_sum, d_eff(delta),
                      rtol=1e-9)

# --- Flux in a field: sum of two species against the one-species form -------
x = sp.symbols('x', real=True)
th, da, db = sp.Rational(3, 100), sp.Integer(1), sp.Rational(1, 5)
phi = sp.sin(x) / 20 + x / 30               # electrostatic energy per charge e
n_tot = 2 + sp.cos(2 * x)
q2 = 1 / (1 + sp.exp(2 * (sp.Rational(1, 100) + phi) / th))
n2, n0 = q2 * n_tot, (1 - q2) * n_tot
flux_sum = (-da * (sp.diff(n2, x) + 2 * n2 * sp.diff(phi, x) / th)
            - db * sp.diff(n0, x))
flux_one = -(q2 * da + (1 - q2) * db) * (
    sp.diff(n_tot, x) + 2 * q2 * n_tot * sp.diff(phi, x) / th)
flux_pair = sp.lambdify(x, (flux_sum, flux_one), 'numpy')
for point in (-0.7, 0.1, 0.9):
    left, right = flux_pair(point)
    assert np.isclose(left, right, rtol=1e-10, atol=1e-12)

# --- Is exchange fast enough in the example film? ---------------------------
MASS, TUNNEL_BARRIER, CAPTURE_BARRIER, RATE0 = 0.2, 2.0, 0.3, 1e13
kappa = (np.sqrt(2 * MASS * const.m_e * TUNNEL_BARRIER * const.e)
         / const.hbar * 1e-9)               # 1/nm


def capture_rate(distance):
    return RATE0 * np.exp(-2 * kappa * distance - CAPTURE_BARRIER / kT)


def film_decay(capture_profile):
    """Slowest decay rate of two species between absorbing film faces."""
    n = len(capture_profile)
    h = FILM / (n + 1)
    lap = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / h**2
    emission = capture_profile * np.exp(-2 * DELTA / kT)
    mix = -np.diag(np.sqrt(capture_profile * emission))
    h_sym = np.block([[D2 * lap + np.diag(capture_profile), mix],
                      [mix, D0 * lap + np.diag(emission)]])
    return eigvalsh(h_sym)[0]


def uniform_decay(capture):
    """Smaller root for the first sine mode, written without cancellation."""
    emission = capture * np.exp(-2 * DELTA / kT)
    a, b = D2 * k_film**2, D0 * k_film**2
    det = a * b + a * emission + b * capture
    trace = a + b + capture + emission
    return 2 * det / (trace + np.sqrt(trace**2 - 4 * det))


k_film = np.pi / FILM
n_grid = 100
grid = FILM * np.arange(1, n_grid + 1) / (n_grid + 1)
weighted_decay = d_eff(DELTA) * k_film**2
for distance in (1.0, 2.0):
    cr = capture_rate(distance)
    assert np.isclose(film_decay(np.full(n_grid, cr)), uniform_decay(cr),
                      rtol=2e-3)            # grid error of the second derivative
ratio_near = uniform_decay(capture_rate(1.0)) / weighted_decay
ratio_far = uniform_decay(capture_rate(2.0)) / weighted_decay
ratio_graded = film_decay(capture_rate(grid)) / weighted_decay
assert abs(ratio_near - 1) < 0.01
assert 0 < ratio_far < ratio_graded < 1

# --- Sizes of neglected effects ---------------------------------------------
U, E1 = -0.4, 1.2                           # rough values for the 1+ state


def three_state_ratio(barrier1):
    w = np.array([1, 2 * np.exp((DELTA + U / 2) / kT), np.exp(2 * DELTA / kT)])
    d = np.array([D2, hop_diffusivity(barrier1), D0])
    return (w @ d / w.sum()) / d_eff(DELTA)


FIELD, BREAKDOWN = 1.0, 5.0                 # MV/cm, rough
field_ev_nm = FIELD * 0.1                   # eV/nm for one elementary charge
tilt = field_ev_nm * FILM
hop_arg = 2 * field_ev_nm * HOP / (2 * kT)
DENSITY, EPS_R = 1e19, 20.0                 # cm^-3, relative permittivity
spacing = (DENSITY * 1e-21)**(-1 / 3)
repulsion = (4 * const.e / (4 * np.pi * const.epsilon_0 * EPS_R
                            * spacing * 1e-9))
lattice_factor = (np.sin(k_film * HOP / 2) / (k_film * HOP / 2))**2
barrier_limit = kT * np.log(0.1 * RATE0 * np.exp(-2 * kappa)
                            / (D2 * k_film**2))

# --- Printed numbers ---------------------------------------------------------
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"barriers: 2+ {E2:.1f} eV, neutral {E0:.1f} eV")
print(f"hop length = {HOP:.2f} nm, attempt frequency = {NU:.0e} 1/s")
print(f"film thickness L = {FILM:.1f} nm")
print(f"D2 = {D2*NM2_TO_CM2:.3e} cm2/s")
print(f"D0 = {D0*NM2_TO_CM2:.3e} cm2/s")
print("delta (eV), p2, D_eff (cm2/s), time L^2/(2 D_eff) (s):")
for delta in (-0.2, 0.0, 0.1, 0.2, 0.3):
    print(f"  {delta:+.1f}  {charged_fraction(delta):.3e}  "
          f"{d_eff(delta)*NM2_TO_CM2:.3e}  {FILM**2/(2*d_eff(delta)):.3e}")
print(f"detailed case: delta = {DELTA:.1f} eV")
print(f"slowing factor D2/D_eff = {D2/d_eff(DELTA):.3e}")
print(f"apparent activation energy = {activation_formula(DELTA):.3f} eV")
print(f"saddle rise of two-electron level = {saddle_rise:.2f} eV")
print("EXCHANGE WITH ELECTRODE (rough inputs)")
print(f"tunnel mass = {MASS:.1f} m_e, barrier = {TUNNEL_BARRIER:.1f} eV")
print(f"capture barrier = {CAPTURE_BARRIER:.1f} eV, prefactor = {RATE0:.0e} 1/s")
print(f"tunnel decay constant kappa = {kappa:.3f} 1/nm")
for distance in (1.0, 2.0):
    cr = capture_rate(distance)
    print(f"capture rate at {distance:.0f} nm = {cr:.3e} 1/s")
    print(f"  emission rate = {cr*np.exp(-2*DELTA/kT):.3e} 1/s")
    print(f"  rms path before capture = {np.sqrt(2*D2/cr):.3f} nm")
print(f"total hop rate in 2+ state = {6*D2/HOP**2:.3e} 1/s")
print(f"2+ film rate D2*(pi/L)^2 = {D2*k_film**2:.3e} 1/s")
print(f"weighted film decay rate = {weighted_decay:.3e} 1/s")
print(f"true/weighted decay, uniform 1 nm rate = {ratio_near:.4f}")
print(f"true/weighted decay, uniform 2 nm rate = {ratio_far:.3f}")
print(f"true/weighted decay, graded rate = {ratio_graded:.3f}")
print(f"capture barrier for 10% criterion at 1 nm = {barrier_limit:.3f} eV")
print("NEGLECTED EFFECTS at the detailed case")
print(f"1+ state inputs: U = {U:.1f} eV, barrier = {E1:.1f} eV")
print(f"1+ relative change of D_eff = {three_state_ratio(E1)-1:.2e}")
print(f"D_eff factor if 1+ barrier equals 2+ = {three_state_ratio(E2):.3f}")
print(f"field = {FIELD:.0f} MV/cm, rough breakdown = {BREAKDOWN:.0f} MV/cm")
print(f"level tilt across film = {tilt:.2f} eV")
print(f"D_eff ratio between film faces, same Fermi level = "
      f"{d_eff(DELTA-tilt/2)/d_eff(DELTA+tilt/2):.3e}")
print(f"nonlinear hop drift factor = {np.sinh(hop_arg)/hop_arg:.3f}")
print(f"factor in D2 for 0.1 eV barrier change = {np.exp(0.1/kT):.2f}")
print(f"factor in D_eff for 0.05 eV Fermi shift = "
      f"{d_eff(DELTA)/d_eff(DELTA+0.05):.2f}")
print(f"factor in p0/p2 for 3 k_B entropy = {np.exp(3):.1f}")
print(f"vacancy density = {DENSITY:.0e} cm^-3, permittivity = {EPS_R:.0f}")
print(f"spacing = {spacing:.2f} nm, 2+/2+ repulsion = {repulsion:.3f} eV")
print(f"lattice/continuum film decay factor = {lattice_factor:.4f}")
print(f"at 300 K: D2 = {hop_diffusivity(E2, 300)*NM2_TO_CM2:.3e} cm2/s")
print(f"at 300 K: D_eff = {d_eff(DELTA, 300)*NM2_TO_CM2:.3e} cm2/s")
print("ALL CHECKS PASSED")
```

Printed output:

```
temperature = 400 K, kT = 0.03447 eV
barriers: 2+ 0.7 eV, neutral 2.4 eV
hop length = 0.26 nm, attempt frequency = 1e+13 1/s
film thickness L = 2.0 nm
D2 = 1.024e-11 cm2/s
D0 = 3.902e-33 cm2/s
delta (eV), p2, D_eff (cm2/s), time L^2/(2 D_eff) (s):
  -0.2  1.000e+00  1.024e-11  1.953e-03
  +0.0  5.000e-01  5.120e-12  3.906e-03
  +0.1  3.012e-03  3.084e-14  6.485e-01
  +0.2  9.125e-06  9.344e-17  2.140e+02
  +0.3  2.756e-08  2.823e-19  7.085e+04
detailed case: delta = 0.2 eV
slowing factor D2/D_eff = 1.096e+05
apparent activation energy = 1.100 eV
saddle rise of two-electron level = 0.85 eV
EXCHANGE WITH ELECTRODE (rough inputs)
tunnel mass = 0.2 m_e, barrier = 2.0 eV
capture barrier = 0.3 eV, prefactor = 1e+13 1/s
tunnel decay constant kappa = 3.240 1/nm
capture rate at 1 nm = 2.546e+06 1/s
  emission rate = 2.323e+01 1/s
  rms path before capture = 0.028 nm
capture rate at 2 nm = 3.903e+03 1/s
  emission rate = 3.561e-02 1/s
  rms path before capture = 0.724 nm
total hop rate in 2+ state = 9.089e+04 1/s
2+ film rate D2*(pi/L)^2 = 2.527e+03 1/s
weighted film decay rate = 2.306e-02 1/s
true/weighted decay, uniform 1 nm rate = 0.9990
true/weighted decay, uniform 2 nm rate = 0.607
true/weighted decay, graded rate = 0.989
capture barrier for 10% criterion at 1 nm = 0.459 eV
NEGLECTED EFFECTS at the detailed case
1+ state inputs: U = -0.4 eV, barrier = 1.2 eV
1+ relative change of D_eff = -1.72e-05
D_eff factor if 1+ barrier equals 2+ = 3.000
field = 1 MV/cm, rough breakdown = 5 MV/cm
level tilt across film = 0.20 eV
D_eff ratio between film faces, same Fermi level = 1.093e+05
nonlinear hop drift factor = 1.098
factor in D2 for 0.1 eV barrier change = 18.19
factor in D_eff for 0.05 eV Fermi shift = 18.19
factor in p0/p2 for 3 k_B entropy = 20.1
vacancy density = 1e+19 cm^-3, permittivity = 20
spacing = 4.64 nm, 2+/2+ repulsion = 0.062 eV
lattice/continuum film decay factor = 0.9862
at 300 K: D2 = 1.176e-14 cm2/s
at 300 K: D_eff = 2.243e-21 cm2/s
ALL CHECKS PASSED
```
